\section*{Graphene Landau levels compared with massive electrons and room temperature}

\section{A formula that gives no answer}

An electron of mass $m$ in a magnetic field $B$ has quantized energies spaced by $\hbar eB/m$, where $e>0$ is the elementary charge. Applied to graphene, this formula fails at once. Near the points where its two bands touch, the energy is proportional to momentum, and there is no constant mass to insert. Setting $m=0$ gives an infinite spacing. Inserting the free-electron mass gives $0.12$ meV at one tesla, about three hundred times smaller than the gap between the lowest levels found below. Neither choice can be used to judge how that gap compares with the thermal energy at room temperature.

For an ideal sheet with a linear band of velocity $v$, the levels are instead
\begin{equation}
E_n=\operatorname{sgn}(n)\,v\sqrt{2|n|\hbar eB},\qquad n=0,\pm1,\pm2,\ldots
\label{eq:result}
\end{equation}
With the rough graphene value $v=1.0\times10^6$ m/s, the first level lies about $36$ meV above the zero level at one tesla.

\section{The estimate}

A magnetic field sets a length. Over a distance $x$, the vector potential of a uniform field changes by about $Bx$, which changes the kinetic momentum by about $eBx$. Confining an electron to the same distance costs a momentum of about $\hbar/x$. The two are equal when $x$ is the magnetic length
\begin{equation}
\ell=\sqrt{\frac{\hbar}{eB}}.
\end{equation}
At one tesla $\ell=25.7$ nm, far larger than the distance between neighbouring carbon atoms, roughly $0.14$ nm. A description that does not resolve single atoms is therefore reasonable.

The typical momentum is $\hbar/\ell$, and the band turns it into an energy:
\begin{align}
\text{linear band:}\quad & E\sim v\,\frac{\hbar}{\ell}=v\sqrt{\hbar eB},\\
\text{parabolic band:}\quad & E\sim\frac{1}{m}\left(\frac{\hbar}{\ell}\right)^2=\frac{\hbar eB}{m}.
\end{align}
The first grows as $\sqrt B$, the second as $B$. At one tesla the linear estimate is $26$ meV. It has the right size, but it cannot supply the factor $\sqrt{2|n|}$ or say whether a level lies at zero energy. Those need the Hamiltonian.

\section{The derivation}

\subsection{Model and commutator}

The model is one electron in a clean, flat, infinite sheet. Energies are measured from the band-touching point, and momenta from its position in reciprocal space. Spin splitting, interactions between electrons, and mixing of the two inequivalent touching points (the valleys) are neglected. In one valley
\begin{equation}
H=v(\sigma_x\pi_x+\sigma_y\pi_y),\qquad \boldsymbol\pi=\mathbf p+e\mathbf A .
\label{eq:H}
\end{equation}
The Pauli matrices act on the wave amplitudes on graphene's two sublattices, not on the electron's spin. The plus sign in $\boldsymbol\pi$ belongs to the electron charge $-e$. Without a field, $H^2=v^2p^2$, so $E=\pm vp$, as a linear band requires.

Let the field point along $+z$ with $B>0$, and choose $\mathbf A=(0,Bx)$, for which $\partial_xA_y-\partial_yA_x=B$. Then $\pi_x=p_x$ and $\pi_y=p_y+eBx$. Since $p_x$ commutes with $p_y$ and $[p_x,x]=-i\hbar$,
\begin{equation}
[\pi_x,\pi_y]=eB[p_x,x]=-i\hbar eB .
\label{eq:comm}
\end{equation}

\subsection{The square of the Hamiltonian}

Squaring $H$ turns the matrix problem into an oscillator problem. Keeping the operators in order,
\begin{align}
\frac{H^2}{v^2}
&=\sigma_x^2\pi_x^2+\sigma_y^2\pi_y^2
+\sigma_x\sigma_y\pi_x\pi_y+\sigma_y\sigma_x\pi_y\pi_x\nonumber\\
&=\pi_x^2+\pi_y^2+i\sigma_z(\pi_x\pi_y-\pi_y\pi_x)\nonumber\\
&=\pi^2+\hbar eB\,\sigma_z .
\label{eq:square}
\end{align}
The second line uses $\sigma_x^2=\sigma_y^2=1$ and $\sigma_x\sigma_y=-\sigma_y\sigma_x=i\sigma_z$. The third uses Eq.~(\ref{eq:comm}) and $i(-i)=1$, with $\pi^2=\pi_x^2+\pi_y^2$.

The operator $\pi^2$ does not contain $y$ explicitly, so its eigenfunctions can be written $e^{iqy}\phi(x)$. On these, $p_y$ becomes $\hbar q$, and with $\xi=x+q\ell^2$,
\begin{equation}
\pi^2=p_x^2+(\hbar q+eBx)^2=p_x^2+(eB)^2\xi^2 .
\end{equation}
An ordinary oscillator of mass $M$ and frequency $\omega$ has the Hamiltonian $p_x^2/2M+M\omega^2\xi^2/2$ and energies $\hbar\omega(N+\tfrac12)$, with $N=0,1,2,\ldots$ Multiplied by $2M$, the Hamiltonian becomes $p_x^2+(M\omega)^2\xi^2$ and the energies become $(2N+1)\hbar M\omega$. Matching $M\omega=eB$ gives
\begin{equation}
\pi^2\phi_N=(2N+1)\hbar eB\,\phi_N .
\label{eq:pi2}
\end{equation}
The number $q$ moves the centre of the state but does not change this eigenvalue. Each level is therefore highly degenerate.

In Eq.~(\ref{eq:square}), $\sigma_z$ is $+1$ on the upper component and $-1$ on the lower. The eigenvalues of $H^2$ are thus
\begin{align}
\text{upper:}\quad & v^2\hbar eB(2N+1+1)=2(N+1)v^2\hbar eB,\\
\text{lower:}\quad & v^2\hbar eB(2N+1-1)=2Nv^2\hbar eB .
\end{align}
Both have the form $2nv^2\hbar eB$, with $n=N+1$ above and $n=N$ below.

\subsection{Signs and the zero level}

Taking a square root requires a decision about signs. For fixed $q$ and $n\ge1$, two states share the eigenvalue of $H^2$: $\phi_{n-1}$ in the upper component and $\phi_n$ in the lower. $H$ commutes with $H^2$ and with $p_y$, so it acts within this two-dimensional space, where its eigenvalues can be only $\pm v\sqrt{2n\hbar eB}$. The matrix $\sigma_z$ also acts within the space, and it anticommutes with $\sigma_x$ and $\sigma_y$, so $\sigma_zH=-H\sigma_z$. If $H\psi=E\psi$, then
\begin{equation}
H(\sigma_z\psi)=-\sigma_zH\psi=-E(\sigma_z\psi).
\end{equation}
Each positive energy is thus accompanied by its negative, and one state of each sign fills the space. This is Eq.~(\ref{eq:result}) for $n\ne0$.

For $n=0$ there is a single state for each $q$, with $\phi_0$ in the lower component and nothing in the upper. Because $H$ is Hermitian, $H^2\psi=0$ implies $\langle H\psi|H\psi\rangle=\langle\psi|H^2\psi\rangle=0$, and hence $H\psi=0$. The oscillator's zero-point term has been cancelled by the $\sigma_z$ term. The function is $\phi_0\propto e^{-\xi^2/2\ell^2}$. Its probability density is proportional to $e^{-\xi^2/\ell^2}$, a Gaussian of root-mean-square width $\ell/\sqrt2$.

In the other valley one may replace $\sigma_x$ by $-\sigma_x$ in Eq.~(\ref{eq:H}). This reverses the sign of the $\sigma_z$ term in Eq.~(\ref{eq:square}), so the two components exchange roles and the energies are unchanged.

\subsection{A check against the lattice}

Equation~(\ref{eq:H}) is a long-wavelength approximation. It can be compared with a honeycomb lattice in which electrons hop between nearest neighbours with amplitude $t$. If $a$ is the bond length and $k$ the wave number along the zigzag direction, with zero wave number across it, one bond contributes $t$ and two slanted bonds contribute $2t\cos(\sqrt3ka/2)$. The energies are
\begin{equation}
E=\pm t\left|1+2\cos\frac{\sqrt3ka}{2}\right| .
\end{equation}
They vanish at $\sqrt3ka/2=2\pi/3$. The magnitude of the slope there is $2t\sin(2\pi/3)\sqrt3a/2=3ta/2$. Since it must equal $\hbar v$, $t=2\hbar v/(3a)\approx3.1$ eV for the present inputs.

With the magnetic field included through the phases of the hopping amplitudes, numerical diagonalization at one tesla gives $36.282$ meV for the first level, against $36.283$ meV from Eq.~(\ref{eq:result}). For the sixth the values are $88.868$ and $88.874$ meV. The extra digits serve only to compare the two calculations; the rough velocity does not justify them as predictions for a sample. The zero-energy state has the predicted width, $18.1$ nm.

\section{Comparison with massive electrons}

For a parabolic band, $H=\pi^2/2m$. Dividing Eq.~(\ref{eq:pi2}) by $2m$ gives
\begin{equation}
E_N=\left(N+\frac12\right)\frac{\hbar eB}{m}.
\end{equation}
These levels are equally spaced and none lies at the band edge. For a free electron, or an electron in bulk GaAs, this is the energy of motion perpendicular to the field; motion along the field adds its own kinetic energy. For GaAs the rough conduction-band mass $0.067\,m_e$ is used, where $m_e$ is the free-electron mass.

The three energies at one tesla are
\begin{align}
E_1&=(1.0\times10^6\ \mathrm{m/s})\nonumber\\
&\quad\times\sqrt{2(1.0546\times10^{-34}\ \mathrm{J\,s})(1.6022\times10^{-19}\ \mathrm C)(1\ \mathrm T)}\nonumber\\
&=5.81\times10^{-21}\ \mathrm J=36.3\ \mathrm{meV},\\
\frac{\hbar eB}{m_e}&=\frac{(1.0546\times10^{-34}\ \mathrm{J\,s})(1.6022\times10^{-19}\ \mathrm C)(1\ \mathrm T)}{9.1094\times10^{-31}\ \mathrm{kg}}\nonumber\\
&=0.116\ \mathrm{meV},\\
\frac{\hbar eB}{0.067\,m_e}&=\frac{0.116\ \mathrm{meV}}{0.067}=1.73\ \mathrm{meV}.
\end{align}
Graphene's first gap is about $310$ times the free-electron spacing and $21$ times the GaAs spacing. These factors belong to one tesla, because
\begin{equation}
\frac{E_1}{\hbar eB/m}=\frac{v\sqrt{2\hbar eB}\,m}{\hbar eB}
=mv\sqrt{\frac{2}{\hbar eB}}\propto\frac1{\sqrt B}.
\end{equation}
At ten tesla they have fallen to about $99$ and $6.6$:

\begin{center}
\begin{tabular}{lcc}
 & $1$ T & $10$ T\\
Graphene, $E_1$ (meV) & $36$ & $115$\\
GaAs spacing (meV) & $1.7$ & $17$\\
Free-electron spacing (meV) & $0.12$ & $1.2$
\end{tabular}
\end{center}

The reason can be read from the estimate. At momentum $\hbar/\ell$ a massive electron has speed $\hbar/(m\ell)$, which is small in a weak field and rises with $B$. An electron in the linear band moves at $v$ whatever its momentum.

\subsection{The gaps in graphene are unequal}

The value $36$ meV is the gap between levels $0$ and $1$, not a common spacing. For $n\ge0$,
\begin{equation}
E_{n+1}-E_n=E_1(\sqrt{n+1}-\sqrt n)=\frac{E_1}{\sqrt{n+1}+\sqrt n},
\end{equation}
where the last step multiplies and divides by the sum of the roots. At one tesla the next gap is already down to $15$ meV. For large $n$ the gap approaches $E_1/(2\sqrt n)$.

This limit has a classical meaning. The magnetic force $evB$ turns a momentum of magnitude $p$ at the angular rate $evB/p$. Written as $eB/m_c$, this rate defines the cyclotron mass $m_c=p/v=E/v^2$, which depends on energy. Using $E_1^2=2v^2\hbar eB$ and $E_n=E_1\sqrt n$,
\begin{equation}
\frac{\hbar eB}{m_c}=\frac{v^2\hbar eB}{E_n}=\frac{E_1^2/2}{E_1\sqrt n}=\frac{E_1}{2\sqrt n},
\end{equation}
in agreement with the limit. The massive formula is thus recovered for high levels, with a mass that must be evaluated at the energy in question. At $n=5$ and one tesla, $m_c=0.014\,m_e$ and $\hbar eB/m_c=8.11$ meV. The mean of the two lattice gaps on either side of that level is $8.15$ meV.

\section{Comparison with room temperature}

At $T=300$ K the thermal energy is $k_BT=25.9$ meV, where $k_B$ is Boltzmann's constant. At one tesla the ratios of the level gaps to $k_BT$ are
\begin{equation}
\frac{36.3}{25.9}=1.4,\qquad
\frac{1.73}{25.9}=0.067,\qquad
\frac{0.116}{25.9}=0.0045
\end{equation}
for graphene's first gap, GaAs and the free electron. Only graphene's first gap exceeds $k_BT$, and not by much; its next gap, $15$ meV, does not.

The field at which each gap equals $k_BT$ follows by solving for $B$:
\begin{align}
v\sqrt{2\hbar eB}=k_BT&\;\Rightarrow\; B=\frac{(k_BT)^2}{2\hbar ev^2}=0.51\ \mathrm T,\\
\frac{\hbar eB}{m}=k_BT&\;\Rightarrow\; B=\frac{mk_BT}{\hbar e}.
\end{align}
The second expression gives $15$ T for GaAs, if its band is still treated as parabolic, and $223$ T for a free electron.

A gap slightly above $k_BT$ does not freeze the electrons into the lower levels. Suppose the chemical potential $\mu$ is held midway between levels $0$ and $1$, at $\mu=E_1/2$. The Fermi function then gives the occupation of a state in level $1$ as
\begin{equation}
f=\frac{1}{e^{(E_1-\mu)/k_BT}+1}=\frac{1}{e^{E_1/2k_BT}+1}.
\end{equation}
At one tesla the exponent is $36.3/(2\times25.9)=0.70$ and $f=0.33$: a third of these states are occupied. At ten tesla $f$ is still about $0.10$. To reduce it to one per cent, a threshold chosen here for illustration, the exponential must equal $99$. Then
\begin{equation}
E_1=2k_BT\ln99=238\ \mathrm{meV}.
\end{equation}
Because $E_1\propto\sqrt B$, the required field is
\begin{equation}
B=(1\ \mathrm T)\left(\frac{238\ \mathrm{meV}}{36.3\ \mathrm{meV}}\right)^2\approx43\ \mathrm T.
\end{equation}
This field reflects the chosen threshold and is not a condition for any observable effect; at $29$ T the same formula already gives $f\approx0.02$. If the density is fixed instead, at the value that just fills the levels up to $n=0$, then $\mu$ lies near midgap only in strong fields. At one tesla it lies near $E_1/4$, with level $1$ about a quarter occupied and level $0$ about two fifths empty. The inequality $E_1>k_BT$ at one tesla is therefore no evidence that an effect requiring nearly full or nearly empty levels, such as a quantized Hall plateau, survives at room temperature in that field.

\section{Where the estimate stops}

Temperature changes the occupation of the levels in this model, not their energies. Scattering is a separate matter. A state that lasts a time $\tau$ has an energy width of about $\hbar/\tau$, which must be small compared with the gap for neighbouring levels to be distinct. Since the gaps shrink with $n$, for a common width the higher levels merge first.

The neglected Zeeman splitting of a single electron is small compared with graphene's first gap. For a spin factor of $2$ it is $2\mu_BB$, where $\mu_B=e\hbar/(2m_e)$ is the Bohr magneton. This equals $\hbar eB/m_e$, the free-electron spacing, and is $0.3\%$ of $E_1$ at one tesla; the ratio grows as $\sqrt B$ and reaches $2\%$ at $43$ T. For the free electron itself it is not small: it shifts the orbital levels to $(N+\tfrac12\pm\tfrac12)\hbar eB/m_e$, which moves the lowest to zero but leaves the spacing unchanged. The linear band itself requires $\ell\gg a$ and energies well below the hopping energy of about $3$ eV. Both conditions hold for the levels considered here at one tesla. Interactions and disorder lie outside the model, so the lattice comparison says nothing about their size. The interaction scale is not small: the Coulomb energy $e^2/(4\pi\epsilon_0\epsilon\ell)$, with $\epsilon$ the effective dielectric constant, is $56\ \mathrm{meV}/\epsilon$ at one tesla and grows as $\sqrt B$, like $E_1$. In real samples it can shift the measured gaps and split the spin and valley degeneracy by more than the Zeeman energy.

The velocity enters Eq.~(\ref{eq:result}) linearly, so a ten per cent change in $v$ changes every nonzero level by ten per cent. For this reason $36$ meV should be read as an estimate for graphene, even though the square-root law follows without further approximation from the linear model.

\section*{Computed results}
\begin{verbatim}
Input graphene velocity: 1.00e+06 m/s
Input carbon-carbon distance: 0.142 nm
Input GaAs mass: 0.067 m_e
Input temperature: 300 K
hbar: 1.0546e-34 J s
Elementary charge: 1.6022e-19 C
Electron mass: 9.1094e-31 kg
Magnetic length at 1 T: 25.66 nm
Estimate hbar v/l at 1 T: 25.66 meV
Graphene E_1 at 1 T: 5.813e-21 J
n=1, 1 T: formula 36.283 meV, lattice 36.282 meV
n=2, 1 T: formula 51.311 meV, lattice 51.310 meV
n=3, 1 T: formula 62.843 meV, lattice 62.841 meV
n=4, 1 T: formula 72.565 meV, lattice 72.562 meV
n=5, 1 T: formula 81.130 meV, lattice 81.126 meV
n=6, 1 T: formula 88.874 meV, lattice 88.868 meV
Lattice hopping: 3.090 eV
Lattice field exponent of E_1: 0.4999 (no unit)
Zero-state rms width, lattice: 18.14 nm
Predicted zero-state width: 18.14 nm
Graphene gap E_2-E_1 at 1 T: 15.03 meV
Cyclotron mass at E_5, 1 T: 0.01427 m_e
Local gap near n=5, lattice: 8.153 meV
Local gap from cyclotron mass: 8.113 meV
k_B T: 25.85 meV
Graphene E_1 at 1 T: 36.28 meV
  E_1/k_B T: 1.403 (no unit)
  midgap occupation of n=1: 0.3314 (no unit)
  free electron spacing: 0.1158 meV; graphene ratio 313.4; spacing/k_B T 0.00448
  GaAs spacing: 1.7279 meV; graphene ratio 21.0; spacing/k_B T 0.06684
Graphene E_1 at 10 T: 114.74 meV
  E_1/k_B T: 4.438 (no unit)
  midgap occupation of n=1: 0.0980 (no unit)
  free electron spacing: 1.1577 meV; graphene ratio 99.1; spacing/k_B T 0.04478
  GaAs spacing: 17.2788 meV; graphene ratio 6.6; spacing/k_B T 0.66837
Field for graphene E_1 = k_B T: 0.508 T
Field for free electron spacing = k_B T: 223.3 T
Field for GaAs spacing = k_B T: 15.0 T
E_1 for 1% midgap occupation: 237.6 meV
Field for 1% midgap occupation: 42.9 T
Spin splitting at 1 T, g=2: 0.1158 meV
Spin splitting / graphene E_1: 0.00319 (no unit)
\end{verbatim}
